**Néel temperature of the half-filled Hubbard model: Hartree-Fock against DMFT**

The program compares the Hartree-Fock Néel temperature T_HF with the value T_N from dynamical mean-field theory, on a tree lattice with infinitely many neighbours. U is the on-site repulsion, t the scaled hopping and W = 4t the bandwidth; temperatures are energies in units of t. It asserts that T_HF agrees with an iteration of the nonlinear Hartree-Fock equation and with its weak- and strong-coupling formulas. It also asserts that the DMFT susceptibility reproduces the band integral at U = 0 and the Hartree-Fock slope at small U, to within 2 % and 5 % respectively. Further assertions cover the two-site exchange constant, the rise of T_HF on the grid, the maximum of T_N and its approach to t²/U, the local moment at T_HF, and the effect of a fourth bath level. The output shows the highest T_N on the grid, 0.200 t, at U = W, where T_HF is 0.920 t. At U = 16t the two temperatures differ by a factor of 64, and the moments at T_HF respond almost like free ones.

## Numerical verification

```python
# Result under test: for the half-filled Hubbard model the Hartree-Fock Neel
# temperature T_HF rises with U for ever (towards U/4), whereas the true T_N has a
# maximum at U of the order of the bandwidth W and then falls as t^2/U.
# Lattice: tree with infinitely many neighbours z, hopping t/sqrt(z), semicircular
# band of width W = 4t. There dynamical mean-field theory (DMFT) is exact.
# Units: t = 1, k_B = 1. m = <n_up - n_down> on one sublattice, field term
# -h (n_up - n_down) with alternating sign, chi = dm/dh, moment = <(n_up-n_down)^2>.
# The impurity problem is diagonalized exactly with 3 (check: 4) bath levels.
from functools import lru_cache
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize, minimize_scalar

W = 4.0
N_FREQ = 40        # positive Matsubara frequencies kept
STEP = 1e-3        # size of the small staggered perturbations
MIN_WEIGHT = 1e-5  # smallest relative weight of a bath level group

# ---------- Hartree-Fock ----------
n_quad = 800
theta = np.arange(1, n_quad + 1) * np.pi / (n_quad + 1)
band = 2 * np.cos(theta)
band_weight = 2 / (n_quad + 1) * np.sin(theta) ** 2


def chi_free(T):
    return np.sum(band_weight * np.tanh(band / (2 * T)) / band)


def neel_hartree_fock(U):
    return brentq(lambda T: U * chi_free(T) / 2 - 1, 0.02, U, xtol=1e-12)


def hartree_fock_order(U, T):
    m = 0.5
    for _ in range(3000):
        energy = np.sqrt(band ** 2 + (U * m / 2) ** 2)
        m = np.sum(band_weight * (U * m / 2) / energy * np.tanh(energy / (2 * T)))
    return m


# ---------- exact diagonalization of the impurity with its bath ----------
def build_space(n_bath):
    n_site = n_bath + 1
    dim = 2 ** n_site
    states = np.arange(dim)
    bits = (states[:, None] >> np.arange(n_site)) & 1
    annihilate = []
    for i in range(n_site):
        c = np.zeros((dim, dim))
        for s in states[bits[:, i] == 1]:
            c[s ^ (1 << i), s] = 1.0 - 2.0 * (bits[s, :i].sum() % 2)
        annihilate.append(c)
    c0 = annihilate[0]
    hops = [c0.T @ c + c.T @ c0 for c in annihilate[1:]]
    occupations = [np.diag(bits[:, i].astype(float)) for i in range(n_site)]
    sector = [np.flatnonzero(bits.sum(axis=1) == k) for k in range(n_site + 1)]
    space = {}
    for u in range(n_site + 1):
        for d in range(n_site + 1):
            a, b = sector[u], sector[d]
            one_a, one_b = np.eye(len(a)), np.eye(len(b))
            ops = []
            for op in occupations:   # down-spin levels are minus the up-spin levels
                ops.append(np.kron(op[np.ix_(a, a)], one_b)
                           - np.kron(one_a, op[np.ix_(b, b)]))
            for op in hops:
                ops.append(np.kron(op[np.ix_(a, a)], one_b)
                           + np.kron(one_a, op[np.ix_(b, b)]))
            n_up = np.repeat(bits[a, 0], len(b))
            n_down = np.tile(bits[b, 0], len(a))
            ops.append(np.diag((n_up - 0.5) * (n_down - 0.5)))
            create = None
            if u < n_site:
                create = np.kron(c0.T[np.ix_(sector[u + 1], a)], one_b)
            space[u, d] = (np.array(ops), n_up - n_down, create)
    return space


SPACES = {3: build_space(3), 4: build_space(4)}


def solve_impurity(n_bath, impurity_level, levels, hyb2, U, T, freq):
    """Return Re G_up, Im G_up on the Matsubara axis, m and the local moment."""
    space = SPACES[n_bath]
    coef = np.concatenate([[impurity_level], levels, np.sqrt(hyb2), [U]])
    eig = {k: np.linalg.eigh(np.tensordot(coef, v[0], 1)) for k, v in space.items()}
    ground = min(e[0] for e, _ in eig.values())
    boltz = {k: np.exp(-(e - ground) / T) for k, (e, _) in eig.items()}
    Z = sum(p.sum() for p in boltz.values())
    m = moment = 0.0
    gaps, weights = [], []
    for (u, d), (_, spin, create) in space.items():
        e1, v1 = eig[u, d]
        prob = v1 ** 2 @ boltz[u, d] / Z
        m += prob @ spin
        moment += prob @ spin ** 2
        if create is None:
            continue
        e2, v2 = eig[u + 1, d]
        amplitude = v2.T @ create @ v1
        weight = amplitude ** 2 * (boltz[u + 1, d][:, None] + boltz[u, d]) / Z
        keep = weight > 1e-17
        weights.append(weight[keep])
        gaps.append((e2[:, None] - e1)[keep])
    gap, weight = np.concatenate(gaps), np.concatenate(weights)
    kernel = 1 / (freq[:, None] ** 2 + gap ** 2)
    return -kernel @ (weight * gap), -freq * (kernel @ weight), m, moment


# ---------- DMFT: paramagnet and its staggered susceptibility ----------
def fit_bath(n_bath, target, freq, old):
    """Symmetric bath (e1, e2, w) whose -Im Delta is closest to the target."""
    def trial(e1, e2):
        p1 = freq / (freq ** 2 + e1 ** 2)
        p2 = freq / (freq ** 2 + e2 ** 2)
        diff, rest = (p2 - p1) / freq, (target - p1) / freq
        w = np.clip(rest @ diff / (diff @ diff + 1e-300), MIN_WEIGHT, 1 - MIN_WEIGHT)
        return np.sum((rest - w * diff) ** 2), w

    if n_bath == 3:
        best = minimize_scalar(lambda x: trial(0.0, np.exp(x))[0], method="bounded",
                               bounds=(np.log(0.2), np.log(30.0)),
                               options={"xatol": 1e-8})
        e1, e2 = 0.0, np.exp(best.x)
    else:
        best = minimize(lambda x: trial(*(0.05 + np.exp(x)))[0],
                        np.log(np.array(old[:2]) - 0.049), method="Nelder-Mead",
                        options={"xatol": 1e-6, "fatol": 1e-14, "maxiter": 300})
        e1, e2 = 0.05 + np.exp(best.x)
    return e1, e2, trial(e1, e2)[1]


def expand_bath(n_bath, bath):
    e1, e2, w = bath
    if n_bath == 3:
        return (np.array([0.0, -e2, e2]), np.array([1 - w, w / 2, w / 2]),
                [[0], [1, 2]])
    return (np.array([-e1, e1, -e2, e2]),
            np.array([1 - w, 1 - w, w, w]) / 2, [[0, 1], [2, 3]])


last_bath = {3: (0.0, 1.5, 0.7), 4: (0.5, 2.0, 0.6)}


@lru_cache(maxsize=None)
def staggered_response(U, T, n_bath=3):
    """Return 1/chi and the local moment of the DMFT paramagnet."""
    freq = np.pi * T * (2 * np.arange(N_FREQ) + 1)
    bath, previous, change = last_bath[n_bath], None, 1.0
    for _ in range(40):
        levels, hyb2, groups = expand_bath(n_bath, bath)
        _, g_im, _, moment = solve_impurity(n_bath, 0.0, levels, hyb2, U, T, freq)
        if previous is not None:
            change = np.max(np.abs(g_im - previous))
            if change < 1e-5:
                break
        previous = g_im
        bath = fit_bath(n_bath, -g_im, freq, bath)
    assert change < 1e-3, "paramagnetic DMFT loop not converged"
    last_bath[n_bath] = bath
    # direct action of the field on the impurity
    g_re, _, m, _ = solve_impurity(n_bath, -STEP, levels, hyb2, U, T, freq)
    drive, m_field = -g_re / STEP, m / STEP
    # action of staggered changes of the bath
    changes = []
    for group in groups:
        shifted = levels.copy()
        shifted[group] += STEP
        changes.append((shifted, hyb2))
        if len(group) == 2:
            skewed = hyb2.copy()
            skewed[group] *= np.array([1 - STEP, 1 + STEP])
            changes.append((levels, skewed))
    basis, response, m_bath = [], [], []
    for lev, hyb in changes:
        delta_re = -np.sum(hyb * lev / (freq[:, None] ** 2 + lev ** 2), axis=1)
        size = np.linalg.norm(delta_re)
        g_re, _, m, _ = solve_impurity(n_bath, 0.0, lev, hyb, U, T, freq)
        basis.append(delta_re / size)
        response.append(-g_re / size)
        m_bath.append(m / size)
    project = np.linalg.pinv(np.array(basis).T, rcond=1e-7)
    feedback = project @ np.array(response).T
    amplitude = np.linalg.solve(np.eye(len(basis)) - feedback, project @ drive)
    return 1 / (m_field + np.dot(m_bath, amplitude)), moment


def neel_dmft(U):
    high = min(neel_hartree_fock(U), 1.2 / U)
    assert staggered_response(U, high)[0] > 0
    low = 0.75 * high
    while staggered_response(U, low)[0] > 0:
        high, low = low, 0.75 * low
        assert low > 0.02
    return brentq(lambda T: staggered_response(U, T)[0], low, high, xtol=1e-3 * high)


# ---------- tests of the Hartree-Fock side ----------
T4 = neel_hartree_fock(4.0)
assert hartree_fock_order(4.0, 0.98 * T4) > 0.05
assert hartree_fock_order(4.0, 1.02 * T4) < 1e-6
weak_formula = 8 * np.exp(np.euler_gamma - 1) / np.pi * np.exp(-np.pi)
weak_exact = neel_hartree_fock(1.0)
assert abs(weak_exact / weak_formula - 1) < 0.01
strong_formula = 16 / 4 - 1 / (3 * 16)
assert abs(neel_hartree_fock(16.0) - strong_formula) < 1e-3

# ---------- exchange constant from two sites with bond hopping 1 ----------
U_pair = 16.0
pair = np.array([[0, 0, -1, -1], [0, 0, 1, 1], [-1, 1, U_pair, 0], [-1, 1, 0, U_pair]])
pair_levels = np.linalg.eigvalsh(pair)
J_pair = pair_levels[1] - pair_levels[0]
assert abs(J_pair - (np.sqrt(U_pair ** 2 + 16) - U_pair) / 2) < 1e-10
assert abs(J_pair * U_pair / 4 - 1) < 0.02

# ---------- tests of the DMFT machinery at zero and weak coupling ----------
inv_free = staggered_response(0.0, 0.5)[0]
assert abs(inv_free * chi_free(0.5) - 1) < 0.02      # finite-bath error
slope = (staggered_response(0.1, 1.0)[0] - staggered_response(0.0, 1.0)[0]) / 0.1
assert abs(slope / -0.5 - 1) < 0.05                  # second order in U remains

# ---------- the two curves ----------
U_list = np.array([2.0, 3.0, 4.0, 5.0, 6.0, 8.0, 12.0, 16.0])
T_hf, T_n, moment_hf, moment_n, inv_at_hf = [], [], [], [], []
for U in U_list:
    T_hf.append(neel_hartree_fock(U))
    inverse, moment = staggered_response(U, T_hf[-1])
    inv_at_hf.append(inverse)
    moment_hf.append(moment)
    T_n.append(neel_dmft(U))
    moment_n.append(staggered_response(U, T_n[-1])[1])
T_hf, T_n, moment_hf, moment_n, inv_at_hf = map(
    np.array, (T_hf, T_n, moment_hf, moment_n, inv_at_hf))
peak = int(np.argmax(T_n))
assert np.all(np.diff(T_hf) > 0)
assert np.all(inv_at_hf > 0)                         # no order yet at T_HF
assert 3.0 <= U_list[peak] <= 6.0
assert T_n[0] < 0.9 * T_n[peak]
assert np.all(np.diff(T_n[peak:]) < 0)
product = T_n * U_list
assert abs(product[-1] - 1) < 0.05                   # corrections of order t^2/U^2
exponent = np.log(T_n[-1] / T_n[-2]) / np.log(U_list[-1] / U_list[-2])
assert abs(exponent + 1) < 0.1

# ---------- moment formation at the Hartree-Fock temperature ----------
excess = 2 * moment_hf - 1
assert abs(excess[-1] - np.tanh(1.0)) < 0.03
curie_ratio = T_hf[-1] / inv_at_hf[-1] / moment_hf[-1]
assert abs(curie_ratio - 1) < 0.05

# ---------- influence of the number of bath levels ----------
bath_check = []
for k in (0, 2):
    Ta, Tb = 0.95 * T_n[k], 1.05 * T_n[k]
    fa = staggered_response(U_list[k], Ta, 4)[0]
    fb = staggered_response(U_list[k], Tb, 4)[0]
    T_four = Ta - fa * (Tb - Ta) / (fb - fa)
    assert abs(T_four / T_n[k] - 1) < 0.10           # finite-bath error
    bath_check.append((U_list[k], T_n[k], T_four))

# ---------- output ----------
print(f"bandwidth W = {W:.1f} t; temperatures are k_B T in units of t")
print(f"Hartree-Fock U=1: T_HF = {weak_exact:.4f} t, weak formula {weak_formula:.4f} t")
print(f"Hartree-Fock U=16: T_HF = {T_hf[-1]:.4f} t, strong formula {strong_formula:.4f} t")
print(f"two sites, U=16, bond hopping 1: J = {J_pair:.4f}, 4/U = {4 / U_pair:.4f}")
print(f"U=0, T=0.5 t: chi DMFT = {1 / inv_free:.4f} /t, band integral = {chi_free(0.5):.4f} /t")
print(f"d(1/chi)/dU at small U, T=1 t: {slope:.4f} (Hartree-Fock: -0.5)")
print("U/t  T_HF/t  T_N/t(DMFT)  T_HF/T_N  moment(T_HF)  moment(T_N)  T_N*U/t^2")
for row in zip(U_list, T_hf, T_n, T_hf / T_n, moment_hf, moment_n, product):
    print("{:4.0f} {:7.3f} {:9.4f} {:10.2f} {:11.3f} {:12.3f} {:11.3f}".format(*row))
print(f"highest T_N on this grid: U = {U_list[peak]:.0f} t = {U_list[peak] / W:.2f} W")
print(f"T_N there = {T_n[peak]:.3f} t = {T_n[peak] / W:.4f} W")
print(f"exponent of T_N between U=12 and 16: {exponent:.3f}")
print(f"U=16 at T_HF: 2*moment-1 = {excess[-1]:.3f}, tanh(1) = {np.tanh(1.0):.3f}")
print(f"U=16 at T_HF: chi*T/moment = {curie_ratio:.3f} (free moments: 1)")
for U, three, four in bath_check:
    print(f"bath check U={U:.0f}: T_N = {three:.4f} t (3 levels), {four:.4f} t (4 levels)")
kelvin = 0.1 * constants.e / constants.k
print(f"for t = 0.1 eV: t/k_B = {kelvin:.1f} K")
print(f"highest T_N = {T_n[peak] * kelvin:.0f} K, T_HF at same U = {T_hf[peak] * kelvin:.0f} K")
print(f"U=16 t: T_N = {T_n[-1] * kelvin:.0f} K, T_HF = {T_hf[-1] * kelvin:.0f} K")
print("OK")
```

It prints:

```
bandwidth W = 4.0 t; temperatures are k_B T in units of t
Hartree-Fock U=1: T_HF = 0.0722 t, weak formula 0.0721 t
Hartree-Fock U=16: T_HF = 3.9792 t, strong formula 3.9792 t
two sites, U=16, bond hopping 1: J = 0.2462, 4/U = 0.2500
U=0, T=0.5 t: chi DMFT = 0.8039 /t, band integral = 0.8039 /t
d(1/chi)/dU at small U, T=1 t: -0.4902 (Hartree-Fock: -0.5)
U/t  T_HF/t  T_N/t(DMFT)  T_HF/T_N  moment(T_HF)  moment(T_N)  T_N*U/t^2
   2   0.357    0.1044       3.42       0.714        0.674       0.209
   3   0.646    0.1709       3.78       0.800        0.787       0.513
   4   0.920    0.2003       4.59       0.836        0.895       0.801
   5   1.185    0.1866       6.35       0.852        0.950       0.933
   6   1.445    0.1607       8.99       0.861        0.968       0.964
   8   1.959    0.1228      15.95       0.870        0.983       0.982
  12   2.972    0.0827      35.94       0.876        0.993       0.992
  16   3.979    0.0622      63.97       0.878        0.996       0.995
highest T_N on this grid: U = 4 t = 1.00 W
T_N there = 0.200 t = 0.0501 W
exponent of T_N between U=12 and 16: -0.990
U=16 at T_HF: 2*moment-1 = 0.756, tanh(1) = 0.762
U=16 at T_HF: chi*T/moment = 1.004 (free moments: 1)
bath check U=2: T_N = 0.1044 t (3 levels), 0.1046 t (4 levels)
bath check U=4: T_N = 0.2003 t (3 levels), 0.2003 t (4 levels)
for t = 0.1 eV: t/k_B = 1160.5 K
highest T_N = 232 K, T_HF at same U = 1067 K
U=16 t: T_N = 72 K, T_HF = 4618 K
OK
```
